# Why quantum-well excitons survive perpendicular fields but not in-plane ones

## The misleading estimate

Comparing an exciton's binding energy with the potential drop across its diameter suggests that a strong field must destroy it. Take a well one exciton length wide, with a binding energy of 16 meV, in a field of 95 kV/cm. The drop across the well is 76 meV, yet with hard walls and a perpendicular field the exciton stays bound and loses only 3% of its binding energy (roughly 10% if the walls are barriers of about 230 meV). In the plane, a field five times weaker already gives a purely two-dimensional exciton a lifetime below a picosecond. What matters is whether the charges have somewhere to go.

## Model and units

The electron and hole have effective masses \(m_e,m_h\), with \(M=m_e+m_h\), and move in a well \(|z|\le L/2\) of dielectric constant \(\epsilon\). Hartree units are unnatural here, so I use exciton units: \(\hbar=1\), reduced mass \(\mu=1\), length \(\epsilon/\mu\) and energy \(\mu/\epsilon^2\), with \(\mu\) and these two scales in Hartree units. \(F\) is the force on a unit charge. Each mass is taken to be the same in all directions, which is not true of holes in real wells. Band mixing, nonparabolicity, image charges and phonons are left out. Survival therefore means survival against the field alone: at room temperature the thermal energy, about 26 meV, exceeds the 16 meV binding energy.

The pair is neutral, so an in-plane field acts only on the relative coordinate. With \(x=x_h-x_e\), the field energy is \(F(x_e-x_h)=-Fx\). A perpendicular field acts on the particles separately, as \(+Fz_e-Fz_h\).

## In the plane: an open exit

The strictly two-dimensional exciton has binding energy 2, more than in a well of finite width, so it is a favourable case for survival. Set \(x=(u^2-v^2)/2\), \(y=uv\). Then \(r=(u^2+v^2)/2\) and \(\nabla^2=(u^2+v^2)^{-1}(\partial_u^2+\partial_v^2)\). Multiplying the Schrödinger equation by \(u^2+v^2\) gives

\[
-\tfrac12(\partial_u^2+\partial_v^2)\psi-2\psi-\tfrac F2(u^4-v^4)\psi=E(u^2+v^2)\psi .
\]

With \(\psi=f(u)g(v)\) and \(\omega^2=-2E\) this separates:

\[
-\tfrac12f''+\tfrac12(\omega^2u^2-Fu^4)f=Z_1f,\qquad
-\tfrac12g''+\tfrac12(\omega^2v^2+Fv^4)g=Z_2g,\qquad Z_1+Z_2=2 .
\]

At \(F=0\) both ground levels are \(\omega/2\), so \(\omega=2\) and \(E=-2\). For \(F>0\) the \(u\) motion is open. At real energy \(f^2\) falls on average as \(1/u^2\), while the area element contains \(u^2+v^2\), so the norm diverges. The bound state has become a resonance.

For weak \(F\) its width follows from tunnelling. Define \(u_0=\omega/\sqrt F\), \(q=\sqrt{1-u^2/u_0^2}\) and \(\kappa_0=\omega uq\). Since \(2Z_1\approx\omega\), the decay constant under the barrier is \(\sqrt{\kappa_0^2-\omega}\approx\kappa_0-\omega/(2\kappa_0)\). The two integrals needed are

\[
\int_0^u\kappa_0\,du=\frac{\omega u_0^2}{3}(1-q^3),\qquad
\int\frac{\omega}{2\kappa_0}\,du=\frac12\ln\frac{u}{1+q}+\text{const}.
\]

The semiclassical solution is therefore

\[
f=\frac{N}{\sqrt{\omega q(1+q)}}\,e^{-\omega u_0^2(1-q^3)/3}.
\]

For \(u\ll u_0\) it becomes \(N(2\omega)^{-1/2}e^{-\omega u^2/2}\). Matching to the normalized oscillator state gives \(N^2=2\omega\sqrt{\omega/\pi}\). Near \(u_0\), \(f\) has the form \(B\kappa_0^{-1/2}\) with \(B^2=N^2u_0e^{-2\omega u_0^2/3}\). The outgoing Airy function carries the same coefficient through the turning point, so the current \(\mathrm{Im}(f^*f')\) is \(B^2\) at each of the two ends.

Multiplying the \(u\) equation by \(f^*\), integrating and taking the imaginary part gives \(\mathrm{Im}Z_1=-\tfrac12(2B^2)=-B^2\). The sum \(Z_1+Z_2\) must stay equal to 2, so \(\delta\omega-iB^2=0\). With \(\delta E=-\omega\,\delta\omega=-2iB^2\) and \(\Gamma=-2\,\mathrm{Im}E\),

\[
\Gamma\simeq4B^2=32\sqrt{\frac{2}{\pi F}}\;e^{-16/(3F)}\qquad(F\to0).
\]

The numerical width divided by this formula extrapolates to 0.9997 at \(F=0\). At \(F=1\) the formula is too large by a factor 2.2.

A simple estimate of the ionizing field puts the saddle of \(-1/r-Fx\), at energy \(-2\sqrt F\), level with \(E=-2\), which gives \(F=1\). The resonance there is still narrow: its width is 0.056, against a binding energy of 2. The saddle estimate ignores the energy of motion across the exit. In the \(u\) equation, with zero-field \(E\), the barrier top is \(2/F\) and the level is \(Z_1\approx1\), so this estimate puts the closing of the barrier at \(F=2\) instead of 1. The field also lowers \(E\), which raises the barrier top, and lowers \(Z_1\), so the actual closing field is higher still.

## Across the well: a limit on separation

With hard walls \(|z_e-z_h|\le L\), and so

\[
-\frac1{\sqrt{\rho^2+(z_e-z_h)^2}}\le-\frac1{\sqrt{\rho^2+L^2}} ,
\]

where \(\rho\) is the in-plane distance. Let \(E_e,E_h\) be the single-particle ground energies in the field, with states \(\phi_e,\phi_h\). Let \(-\varepsilon_L\) be the ground energy of planar motion in the potential on the right, with state \(\chi_L\). The trial state \(\phi_e\phi_h\chi_L\) gives

\[
E_X\le E_e+E_h-\varepsilon_L .
\]

Unbound pairs start at \(E_e+E_h\), so the binding energy is at least \(\varepsilon_L\) at any \(F\). This bound is positive: a planar trial function \(e^{-\rho/R}\) with \(R\gg L\) has kinetic energy \(1/(2R^2)\) and potential energy close to \(-2/R\), and the second wins at large \(R\).

The walls alone would merely keep both charges in the layer. It is the in-plane attraction, which the field cannot weaken below this limit, that keeps them together.

## The quadratic shift

For one particle of mass \(m\) and field energy \(gz\), with \(g=\pm F\), put \(z=Ly\):

\[
H=\frac1{mL^2}\left[-\tfrac12\partial_y^2+\eta y\right],\qquad \eta=gmL^3 .
\]

The unperturbed state is \(\phi_1=\sqrt2\cos\pi y\). Its first-order energy vanishes by parity. Writing \(\phi=\phi_1+\eta f+\dots\), where \(f\) now denotes this correction, gives

\[
f''+\pi^2f=2\sqrt2\,y\cos\pi y,\qquad f(\pm\tfrac12)=0 .
\]

The operator \(\partial_y^2+\pi^2\) turns \(y^2\sin\pi y\) into \(2\sin\pi y+4\pi y\cos\pi y\), and \(y\cos\pi y\) into \(-2\pi\sin\pi y\). The first needs coefficient \(1/(\sqrt2\pi)\), and the second \(1/\pi\) times that to cancel the sine. A multiple of \(\sin\pi y\) then meets the boundary condition:

\[
f=\frac1{\sqrt2\,\pi}\left[(y^2-\tfrac14)\sin\pi y+\frac{y\cos\pi y}{\pi}\right].
\]

Integration by parts over \(|y|\le\frac12\) gives

\[
\begin{aligned}
A_1&=\int y\sin2\pi y\,dy=\frac1{2\pi}, &
J_2&=\int y^2\cos2\pi y\,dy=-\frac{A_1}{\pi}=-\frac1{2\pi^2},\\
A_3&=\int y^3\sin2\pi y\,dy=\frac1{8\pi}+\frac{3J_2}{2\pi}, &
J_4&=\int y^4\cos2\pi y\,dy=-\frac{2A_3}{\pi}.
\end{aligned}
\]

Hence \(A_3-A_1/4=-3/(4\pi^3)\), and

\[
\langle\phi_1|y|f\rangle=\frac1\pi\left[\frac12\Big(A_3-\frac{A_1}4\Big)+\frac1{2\pi}\Big(\frac1{12}+J_2\Big)\right]
=\frac1{24\pi^2}-\frac5{8\pi^4}=-C,
\]

with \(C=(15-\pi^2)/(24\pi^4)=0.00219\). The energy shift is \(-C\eta^2/(mL^2)=-CmF^2L^4\). Physically, this is the squared drop \((FL)^2\) divided by a level spacing proportional to \(1/(mL^2)\). Adding both particles,

\[
\Delta E_{\rm pair}\simeq-C\,M F^2L^4 .
\]

The mass is the sum \(M\), not the reduced mass, because each particle is polarized against the walls.

The law fails once a particle is pressed against one wall. There it sees a triangular well with length \((2mF)^{-1/3}\), and for \((2mF)^{-1/3}\ll L\) its energy is \(-FL/2+2.338\,(F^2/2m)^{1/3}\), where \(-2.338\) is the first zero of the Airy function. The shift approaches linear growth in \(F\) only slowly, because the second term falls relative to the first only as \(F^{-1/3}\).

## Reduced overlap

Polarization also weakens absorption. Let \(K=\int f^2dy\). Normalization through second order gives each state the component \(1-K\eta^2/2\) along \(\phi_1\). The values \(\eta_e=m_eFL^3\) and \(\eta_h=-m_hFL^3\) have opposite signs, so

\[
\langle\phi_e|\phi_h\rangle=1-\tfrac K2(\eta_e^2+\eta_h^2)+K\eta_e\eta_h=1-\tfrac K2(\eta_e-\eta_h)^2,
\]

\[
|\langle\phi_e|\phi_h\rangle|^2\simeq1-KM^2F^2L^6 .
\]

The three terms of \(f^2\) (squared sine, cross term, squared cosine) integrate to

\[
K=\frac1{2\pi^2}\left[\frac12\Big(\frac1{30}-J_4+\frac{J_2}2\Big)+\frac1\pi\Big(A_3-\frac{A_1}4\Big)+\frac1{2\pi^2}\Big(\frac1{12}+J_2\Big)\right].
\]

Here \(J_4-J_2/2=3/(2\pi^4)\), so the terms are \(\frac1{60}-\frac3{4\pi^4}\), \(-\frac3{4\pi^4}\) and \(\frac1{24\pi^2}-\frac1{4\pi^4}\). Thus

\[
K=\frac1{2\pi^2}\left[\frac1{60}+\frac1{24\pi^2}-\frac7{4\pi^4}\right]=1.48\times10^{-4}.
\]

The lost overlap is a price of polarization, not the reason for survival.

## How large the effects are

Take masses 0.1 and 0.4 electron masses and \(\epsilon=12\). Then \(\mu=0.08\) electron masses, \(M=6.25\), and the units are 15.1 meV, 7.94 nm and 19.0 kV/cm. Let \(L=1\).

At \(F=5\) (95 kV/cm) the quadratic law gives \(-0.0021945\times6.25\times25=-0.343\). Diagonalization gives \(-0.330\) for the free pair and \(-0.297\), or \(-4.5\) meV, for the exciton. The last two differ by the lost binding energy:

\[
-0.330+(1.070-1.037)=-0.297 .
\]

| Perpendicular \(F\) | Binding energy | Free-pair overlap squared | Relative absorption |
|---|---|---|---|
| 0 | 1.070 | 1.000 | 1.000 |
| 5 | 1.037 | 0.876 | 0.869 |
| 20 | 0.845 | 0.306 | 0.253 |

The lower bound \(\varepsilon_L\) is 0.434. The absorption of the exciton line is proportional to the square of a sum: the amplitude for finding both particles at one point, added up over all positions across the well. Unlike the free-pair overlap, it includes the attraction and the in-plane motion; in the table it falls somewhat faster.

The attraction resists polarization. At weak field the exciton shift is 0.889, 0.973 and 0.994 of \(-CMF^2L^4\) for \(L=1\), 0.5 and 0.25, so with hard walls the simple law suits narrow wells. Finite barriers let the wave functions leak out, which makes the shift larger than this law, most of all in narrow wells. The change is large. With a barrier of 15 (227 meV) for both particles and the same masses in well and barrier, the weak-field free-pair shift is 2.3 times the law at \(L=1\) and about 7 times at \(L=0.5\). At \(L=1\), \(F=5\) the free-pair shift is about \(-0.72\) instead of \(-0.33\), and the squared overlap falls to 0.68 of its zero-field value instead of 0.88. An estimate that keeps each particle in its lowest level gives a binding loss near 11%, where the same estimate gives under 4% for hard walls.

In the plane, the two-dimensional exciton has width \(1.3\times10^{-10}\) at \(F=0.2\) and 0.056 at \(F=1\), where its lifetime is about 0.78 ps.

## Finite barriers

A finite barrier turns the bound state into a resonance. Let \(W\) be the barrier height above the particle's level at the exit face, \(\psi_a\) the normalized wave function there, and \(\kappa_a=\sqrt{2mW}\). Under the barrier \(\psi=\psi_a\sqrt{\kappa_a/\kappa}\,e^{-\int\kappa}\), with \(\kappa=\sqrt{2m(W-Fs)}\) at depth \(s\). Carrying this amplitude through the turning point as before gives the current

\[
\Gamma\simeq|\psi_a|^2\frac{\kappa_a}{m}\exp\left[-\frac{4\sqrt{2m}\,W^{3/2}}{3F}\right],
\]

since \(2\int_0^{W/F}\kappa\,ds=4\sqrt{2m}\,W^{3/2}/(3F)\). Replacing \(W\) by the binding energy 2 and \(m\) by 1 reproduces the in-plane exponent \(16/(3F)\). Survival in either direction needs a large exponent. At a given field the perpendicular exponent is the larger one when \(\sqrt m\,W^{3/2}>2^{3/2}\), that is, when \(W>2m^{-1/3}\) for each particle. The 2 here is the binding energy of the strictly two-dimensional exciton; for a well of finite width its smaller binding energy (1.07 at \(L=1\)) takes that place.

For the electron alone, without the hole's attraction, and a barrier of 15 (227 meV), \(W=10.5\) at \(F=5\). The exponent is 14.4 and the formula gives a width \(9.5\times10^{-7}\). Exact Airy matching, with the same mass in well and barrier, gives \(9.3\times10^{-7}\), an escape time of about 47 ns.

## What to do in practice

- **Keep the field perpendicular.** A stray in-plane component meets only the exciton's own binding as a barrier.
- **Choose the width with absorption in mind.** With hard walls and a fixed quadratic shift \(\delta=CMF^2L^4\), the overlap loss is \(KM^2F^2L^6=(K/C)ML^2\delta\). A narrower well then loses less, but needs \(F\propto L^{-2}\). With real barriers this guide fails once the wave functions reach into them over a distance comparable with \(L\): narrowing the well further can then increase the loss.
- **Check the barrier exponent at the working field.** The hard-wall results at \(F=20\) (381 kV/cm, comparable with the bulk breakdown field of GaAs) should not be applied to a barrier of 15. With \(z\) measured from the well centre towards the exit, the level obeys \(dE/dF=-\langle z\rangle\) while the barrier top at the exit face falls as \(-FL/2\), so \(dW/dF=\langle z\rangle-L/2<0\). At \(F=20\), \(W\) is therefore below its value 10.5 at \(F=5\), and the exponent is below \(14.4/4=3.6\), so the lifetime is short: for the electron alone the resonance has \(W=6.4\), exponent 1.7 and width 0.63, an escape time of about 0.07 ps.

## Calculated quantities

```
me, mh (electron masses), eps: 0.1, 0.4, 12.0
mu (electron masses) = 0.0800; me/mu, mh/mu, M/mu = 1.250, 5.000, 6.250
exciton units: 15.117 meV, 7.938 nm, 19.045 kV/cm, 43.54 fs
All quantities below are in exciton units unless stated
C = 0.0021945, K = 1.4808e-04, well width L = 1.0
IN-PLANE FIELD, two-dimensional exciton
F=0.1: Re E=-2.000823, width=5.2385e-22, weak-field width=5.5554e-22
F=0.2: Re E=-2.003318, width=1.3276e-10, weak-field width=1.4976e-10
F=0.5: Re E=-2.022470, width=5.9765e-04, weak-field width=8.4165e-04
F=1.0: Re E=-2.097779, width=5.5579e-02, weak-field width=1.2327e-01
width ratio exact/weak-field extrapolated to F=0: 0.9997
quadratic Stark coefficient at F=0.1: 0.08225; 21/256 = 0.08203
lifetime at F=1: 783.4 fs
PERPENDICULAR FIELD, hard walls
F=0 (0.0 kV/cm): exciton shift=0.00000, binding=1.0705
   free-pair shift=0.00000, -C M F^2 L^4=-0.00000
   free-pair overlap^2=1.0000, separation=0.0000, relative absorption=1.0000
F=1 (19.0 kV/cm): exciton shift=-0.01218, binding=1.0690
   free-pair shift=-0.01369, -C M F^2 L^4=-0.01372
   free-pair overlap^2=0.9943, separation=0.0273, relative absorption=0.9941
F=5 (95.2 kV/cm): exciton shift=-0.29667, binding=1.0369
   free-pair shift=-0.33027, -C M F^2 L^4=-0.34289
   free-pair overlap^2=0.8762, separation=0.1276, relative absorption=0.8693
F=20 (380.9 kV/cm): exciton shift=-3.81264, binding=0.8449
   free-pair shift=-4.03822, -C M F^2 L^4=-5.48631
   free-pair overlap^2=0.3063, separation=0.3338, relative absorption=0.2528
lower bound on binding for every F: 0.4338
binding change, smaller basis, F=5: 0.00013
at F=5: exciton shift -4.48 meV, binding 15.67 meV
L=1.0: weak-field exciton shift / (-C M F^2 L^4) = 0.8891
L=0.5: weak-field exciton shift / (-C M F^2 L^4) = 0.9726
L=0.25: weak-field exciton shift / (-C M F^2 L^4) = 0.9943
strong field, hole, F=100: energy -26.6189, linear-plus-Airy law -26.6189
FINITE BARRIER of height 15.0, electron alone
F=1.0: W=12.296, exponent=90.90, exact width=3.743e-40, semiclassical=3.754e-40
F=3.0: W=11.377, exponent=26.97, exact width=2.731e-12, semiclassical=2.760e-12
F=5.0: W=10.539, exponent=14.43, exact width=9.311e-07, semiclassical=9.508e-07
electron escape time at F=5: 46.760 ns
```
